# Reaction enthalpy from a tenfold rise in a deposition equilibrium constant: a numerical check

```python
"""
Result under test: if an equilibrium constant K rises by a factor 'ratio'
between T1 and T2 and the reaction enthalpy dH is constant, then
    dH = R ln(ratio) T1 T2 / (T2 - T1).
Symbols: R gas constant, dS standard reaction entropy, dCp heat-capacity
difference, x fraction of AX2 converted to solid in the model reaction
    AX2(g) + H2(g) -> A(s) + 2 HX(g),
started from one mole of each reactant at a total pressure of 1 bar.
Energies are in J/mol inside the program and temperatures in K.
"""
import numpy as np
from scipy.constants import R, N_A, e
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

T1, T2, ratio = 1000.0, 1100.0, 10.0
T_mid = 0.5 * (T1 + T2)
T_factor = T1 * T2 / (T2 - T1)
dH = R * np.log(ratio) * T_factor

# Numerical integration of d ln K / dT must return the given ratio.
log_rise = quad(lambda T: dH / (R * T**2), T1, T2)[0]
assert abs(np.exp(log_rise) / ratio - 1) < 1e-9

# Equilibrium composition by direct minimization of the Gibbs energy.
K1_chosen = 0.01


def entropy_for(enthalpy):
    """Reaction entropy that gives K = K1_chosen at T1."""
    return R * np.log(K1_chosen) + enthalpy / T1


def equilibrium_fraction(T, enthalpy, entropy):
    def gibbs_over_RT(x):
        moles = np.array([1 - x, 1 - x, 2 * x])
        pressures = moles / moles.sum()  # in bar, total pressure 1 bar
        standard_part = x * (enthalpy - T * entropy) / (R * T)
        return standard_part + np.sum(moles * np.log(pressures))
    found = minimize_scalar(gibbs_over_RT, bounds=(1e-9, 1 - 1e-9),
                            method="bounded", options={"xatol": 1e-10})
    assert found.success
    return found.x


def K_from_composition(x):
    return (2 * x)**2 / (1 - x)**2


dS = entropy_for(dH)
x1, xm, x2 = [equilibrium_fraction(T, dH, dS) for T in (T1, T_mid, T2)]
K1, Km, K2 = [K_from_composition(x) for x in (x1, xm, x2)]
# Tolerance 1e-5: a flat minimum fixes x only to about 1e-8.
assert abs(K1 / K1_chosen - 1) < 1e-5
assert abs(K2 / K1 / ratio - 1) < 1e-5
lower_half = np.exp(dH / R * (1 / T1 - 1 / T_mid))
assert abs(Km / K1 / lower_half - 1) < 1e-5
assert Km / K1 > K2 / Km
for x, K in ((x1, K1_chosen), (x2, ratio * K1_chosen)):
    assert abs(np.sqrt(K) / (2 + np.sqrt(K)) / x - 1) < 1e-5

# Reversed enthalpy: K and the deposited fraction must fall on heating.
x2_exo = equilibrium_fraction(T2, -dH, entropy_for(-dH))
K2_exo = K_from_composition(x2_exo)
assert x2_exo < x1
assert abs(K2_exo / K1 * ratio - 1) < 1e-5

# Enthalpy that varies with temperature, built from a heat capacity.
dCp = -20.0


def enthalpy_at(T):
    return dH + quad(lambda t: dCp, T1, T)[0]


def log_K_at(T):
    entropy = dS + quad(lambda t: dCp / t, T1, T)[0]
    return -(enthalpy_at(T) - T * entropy) / (R * T)


step = 0.5
for T in (T1, T_mid, T2):
    slope = (log_K_at(T + step) - log_K_at(T - step)) / (2 * step)
    assert abs(slope * R * T**2 / enthalpy_at(T) - 1) < 1e-5

two_point = R * (log_K_at(T2) - log_K_at(T1)) * T_factor
T_star = np.log(T2 / T1) / (1 / T1 - 1 / T2)
assert abs(two_point / enthalpy_at(T_star) - 1) < 1e-8
average = quad(lambda u: enthalpy_at(1 / u), 1 / T2, 1 / T1)[0]
average /= 1 / T1 - 1 / T2
assert abs(two_point / average - 1) < 1e-8

# Wrong shortcuts with the square of one end temperature.
low_end = R * T1**2 * np.log(ratio) / (T2 - T1)
high_end = R * T2**2 * np.log(ratio) / (T2 - T1)
assert low_end < dH < high_end
ratio_error_shift = R * np.log(1.1 * ratio) * T_factor - dH

print(f"Lower temperature T1: {T1:.0f} K")
print(f"Upper temperature T2: {T2:.0f} K")
print(f"Given ratio K(T2)/K(T1): {ratio:.0f} (no unit)")
print(f"Gas constant R: {R:.6f} J/(mol K)")
print(f"ln(ratio): {np.log(ratio):.6f} (no unit)")
print(f"1/T1 - 1/T2: {1 / T1 - 1 / T2:.5e} 1/K")
print(f"T1*T2/(T2-T1): {T_factor:.1f} K")
print(f"Reaction enthalpy dH: {dH / 1000:.2f} kJ/mol")
print(f"dH per reaction event: {dH / (N_A * e):.4f} eV")
print(f"Wrong shortcut with T1 squared: {low_end / 1000:.2f} kJ/mol")
print(f"Wrong shortcut with T2 squared: {high_end / 1000:.2f} kJ/mol")
print(f"Shift of dH if ratio is 10% larger: "
      f"{ratio_error_shift / 1000:.2f} kJ/mol")
print("Model reaction AX2 + H2 -> A(s) + 2 HX, 1 bar:")
print(f"Chosen K at T1: {K1_chosen:.4f} (no unit)")
print(f"Reaction entropy dS: {dS:.2f} J/(mol K)")
for T, x, K in ((T1, x1, K1), (T_mid, xm, Km), (T2, x2, K2)):
    print(f"Minimized Gibbs energy at {T:.0f} K: "
          f"x = {x:.5f}, K = {K:.5f} (no unit)")
print(f"K ratio from minimization, T2 to T1: {K2 / K1:.4f} (no unit)")
print(f"K factor, lower 50 K half: {Km / K1:.4f} (no unit)")
print(f"K factor, upper 50 K half: {K2 / Km:.4f} (no unit)")
print(f"Reversed enthalpy at T2: x = {x2_exo:.5f}, "
      f"K = {K2_exo:.5f} (no unit)")
print("Model with varying enthalpy, equal to dH at T1:")
print(f"Chosen dCp: {dCp:.1f} J/(mol K)")
print(f"Enthalpy at T2: {enthalpy_at(T2) / 1000:.2f} kJ/mol")
print(f"Two-point enthalpy: {two_point / 1000:.2f} kJ/mol")
print(f"Temperature T* where it is the true one: {T_star:.2f} K")
print("all tests passed")
```

Output:

```
Lower temperature T1: 1000 K
Upper temperature T2: 1100 K
Given ratio K(T2)/K(T1): 10 (no unit)
Gas constant R: 8.314463 J/(mol K)
ln(ratio): 2.302585 (no unit)
1/T1 - 1/T2: 9.09091e-05 1/K
T1*T2/(T2-T1): 11000.0 K
Reaction enthalpy dH: 210.59 kJ/mol
dH per reaction event: 2.1826 eV
Wrong shortcut with T1 squared: 191.45 kJ/mol
Wrong shortcut with T2 squared: 231.65 kJ/mol
Shift of dH if ratio is 10% larger: 8.72 kJ/mol
Model reaction AX2 + H2 -> A(s) + 2 HX, 1 bar:
Chosen K at T1: 0.0100 (no unit)
Reaction entropy dS: 172.30 J/(mol K)
Minimized Gibbs energy at 1000 K: x = 0.04762, K = 0.01000 (no unit)
Minimized Gibbs energy at 1050 K: x = 0.08373, K = 0.03340 (no unit)
Minimized Gibbs energy at 1100 K: x = 0.13653, K = 0.10000 (no unit)
K ratio from minimization, T2 to T1: 10.0000 (no unit)
K factor, lower 50 K half: 3.3405 (no unit)
K factor, upper 50 K half: 2.9936 (no unit)
Reversed enthalpy at T2: x = 0.01557, K = 0.00100 (no unit)
Model with varying enthalpy, equal to dH at T1:
Chosen dCp: -20.0 J/(mol K)
Enthalpy at T2: 208.59 kJ/mol
Two-point enthalpy: 209.62 kJ/mol
Temperature T* where it is the true one: 1048.41 K
all tests passed
```
